**Spherical-to-cylindrical bifurcation of a film-stressed wafer**

For a free circular wafer with uniform trial curvatures *a* and *b*, the spherical state is stable up to κ_c = 4h/(R²√(1+ν)), reached at film moment M_c = 2Dκ_c; beyond it ab = κ_c² and a + b = M/D. Here R is the wafer radius, h its thickness, E its Young's modulus, ν its Poisson ratio, D = Eh³/[12(1−ν²)], and M is film stress times film thickness times h/2. The program asserts that the energy formula agrees with through-thickness strain integration and relaxed in-plane displacements, for isotropic and cubic wafers. It also asserts that direct minimization reproduces both branches, the cube-root response to unequal film forces, and the cubic-crystal thresholds. For a 100 mm silicon wafer thinned to 200 µm with a 1 µm film, the output gives a critical stress of 532 MPa. A richer von Kármán plate model moves this to 552.5 MPa. At 1000 MPa that model gives disc-averaged curvatures of 0.933 and 0.220 1/m, against 0.982 and 0.081 1/m for the quadratic shape, so the simple formula predicts the disc average of the smaller curvature poorly, although it comes close to the value obtained from the edge rise or from a paraboloid fit.

## Check in Python

```python
"""
Bifurcation of a free circular wafer under an equibiaxially stressed thin film.

Result under test, for deflection w = (a x^2 + b y^2)/2 and relaxed midplane:
  spherical state a = b is stable up to kappa_c = 4 h / (R^2 sqrt(1+nu)),
  reached at film moment M_c = 2 D kappa_c, where M = stress * h_film * h / 2;
  beyond it a*b = kappa_c^2 and a + b = M / D.
Symbols: R wafer radius, h wafer thickness, E Young's modulus, nu Poisson ratio,
D = E h^3 / (12 (1-nu^2)), a and b principal curvatures. SI units inside.
"""
import numpy as np
from scipy.constants import g as gravity
from scipy.linalg import eigh, solve_triangular
from scipy.optimize import brentq, minimize

# Rough typical values: thinned silicon wafer with a tungsten film
R, h, h_film = 50e-3, 200e-6, 1e-6
E, nu = 130e9, 0.28
stress = 1000e6
C11, C12, C44 = 166e9, 64e9, 80e9
density = 2330.0
E_film, nu_film = 410e9, 0.28

area = np.pi * R**2
D = E * h**3 / (12 * (1 - nu**2))
kappa_c = 4 * h / (R**2 * np.sqrt(1 + nu))
force_c = 4 * E * h**3 / (3 * (1 - nu**2) * np.sqrt(1 + nu) * R**2)
stress_c = force_c / h_film


def disc_rule(n_radial, n_angle):
    """Quadrature points and weights on the unit disc."""
    t, wt = np.polynomial.legendre.leggauss(n_radial)
    r, wr = (t + 1) / 2, wt / 2
    angle = 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle
    x = np.outer(r, np.cos(angle)).ravel()
    y = np.outer(r, np.sin(angle)).ravel()
    weight = np.repeat(r * wr * 2 * np.pi / n_angle, n_angle)
    return x, y, weight


def wafer_energy(C, force_x, force_y):
    """Energy U(a, b) from strains through the thickness, with the in-plane
    displacements relaxed. C: plane-stress stiffness; forces: film N/m."""
    X, Y, weight = disc_rule(6, 16)
    weight = weight * R**2
    zero, one = 0 * X, 0 * X + 1
    # displacements u/R: X, X^3, X Y^2 and v/R: Y, Y^3, X^2 Y
    exx = np.array([one, 3 * X**2, Y**2, zero, zero, zero])
    eyy = np.array([zero, zero, zero, one, 3 * Y**2, X**2])
    gxy = np.array([zero, zero, 2 * X * Y, zero, zero, 2 * X * Y])
    B = np.stack([exx, eyy, gxy]).transpose(2, 0, 1)
    weighted_B = (weight[:, None, None] * B).reshape(-1, 6)
    CB = np.einsum('ij,pjc->pic', C, B).reshape(-1, 6)
    inverse = np.linalg.inv(h * weighted_B.T @ CB)
    film = np.array([force_x, force_y, 0.0])
    film_linear = np.tile(film, len(X)) @ weighted_B
    x, y = R * X, R * Y

    def energy(a, b):
        stretch = np.stack([a**2 * x**2 / 2, b**2 * y**2 / 2, a * b * x * y], 1)
        bend = np.array([a, b, 0.0])
        total = weight @ ((stretch - h / 2 * bend) @ film)
        linear = film_linear.copy()
        for z in (-h / np.sqrt(12), h / np.sqrt(12)):
            strain = stretch - z * bend
            sigma = strain @ C
            total += h / 2 * (weight @ (0.5 * (sigma * strain).sum(1)))
            linear += h / 2 * (sigma.ravel() @ weighted_B)
        return total - 0.5 * linear @ inverse @ linear
    return energy


def settle(energy, guess):
    """Curvatures of the energy minimum, by direct search."""
    scale = D * kappa_c**2 * area
    base = energy(0.0, 0.0)

    def target(v):
        return (energy(v[0] * kappa_c, v[1] * kappa_c) - base) / scale
    v = np.array(guess, float)
    for _ in range(2):
        v = minimize(target, v, method='Nelder-Mead',
                     options=dict(xatol=1e-9, fatol=1e-15, maxiter=400)).x
    return np.sort(v)[::-1] * kappa_c


def branch(sigma):
    """Derived stable curvatures (larger, smaller) at film stress sigma."""
    M = sigma * h_film * h / 2
    half = M / (2 * D)
    if half > kappa_c:
        root = np.sqrt(half**2 - kappa_c**2)
        return half + root, half - root
    k = brentq(lambda q: D * (1 + nu) * q + D * (1 - nu) * q**3 / kappa_c**2 - M,
               0, 2 * kappa_c)
    return k, k


def membrane_modulus(C):
    """Effective stretching modulus of a plate with square symmetry."""
    S = np.linalg.inv(C)
    return 8 / (6 * S[0, 0] + 2 * S[0, 1] + S[2, 2])


C_iso = E / (1 - nu**2) * np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])
c11, c12 = C11 - C12**2 / C11, C12 - C12**2 / C11
C_100 = np.array([[c11, c12, 0], [c12, c11, 0], [0, 0, C44]])
mean_c = (c11 + c12) / 2
C_110 = np.array([[mean_c + C44, mean_c - C44, 0], [mean_c - C44, mean_c + C44, 0],
                  [0, 0, (c11 - c12) / 2]])

# Energy formula against relaxed displacements, isotropic and cubic wafers
N = stress * h_film
for C in (C_iso, C_100, C_110):
    U = wafer_energy(C, N, N)
    for a, b in ((0.3, 0.3), (1.1, 0.2), (0.7, -0.5), (0.9, 0.0)):
        formula = area * (h**3 / 24 * (C[0, 0] * (a*a + b*b) + 2 * C[0, 1] * a * b)
                          + membrane_modulus(C) * h * R**4 * (a * b)**2 / 384
                          - N * h / 2 * (a + b))
        size = area * D * (a * a + b * b)
        assert abs(U(a, b) - U(0, 0) - formula) < 1e-8 * size
assert abs(membrane_modulus(C_iso) / E - 1) < 1e-12

# Both branches against direct minimization from an unequal start
for ratio in (0.5, 0.9, 1.05, 1.5, 3.0):
    force = ratio * force_c
    found = settle(wafer_energy(C_iso, force, force), (1.3, 0.8))
    assert np.allclose(found, branch(ratio * stress_c), atol=1e-4 * kappa_c)

# Stability determinant of the bent state by finite differences
a_ex, b_ex = branch(stress)
s0, d0, step = (a_ex + b_ex) / 2, (a_ex - b_ex) / 2, 0.01 * kappa_c
U = wafer_energy(C_iso, N, N)


def U_sd(i, j):
    s, d = s0 + i * step, d0 + j * step
    return U(s + d, s - d) / area


U_ss = (U_sd(1, 0) - 2 * U_sd(0, 0) + U_sd(-1, 0)) / step**2
U_dd = (U_sd(0, 1) - 2 * U_sd(0, 0) + U_sd(0, -1)) / step**2
U_cross = (U_sd(1, 1) - U_sd(1, -1) - U_sd(-1, 1) + U_sd(-1, -1)) / (4 * step**2)
determinant = U_ss * U_dd - U_cross**2
assert U_ss > 0
assert abs(determinant / (16 * D**2 * (1 - nu) * d0**2 / kappa_c**2) - 1) < 5e-3


# Unequal film forces at the critical load: cube-root response
def split_at_critical(delta):
    a, b = settle(wafer_energy(C_iso, force_c * (1 + delta), force_c * (1 - delta)),
                  (1.2, 0.8))
    return (a - b) / (2 * kappa_c)


def cube_root_law(delta):
    return (2 * delta * (2 - nu) / (1 - nu))**(1 / 3)


assert abs(split_at_critical(1e-5) / cube_root_law(1e-5) - 1) < 0.01
split_example = split_at_critical(0.005)


# Cubic silicon: threshold for each orientation of the bending axes
def cubic_threshold(C):
    soft = C[0, 0] - C[0, 1]
    k = 4 * h / R**2 * np.sqrt(soft / membrane_modulus(C))
    M = h**3 / 12 * (C[0, 0] + C[0, 1] + soft) * k
    return k, 2 * M / (h * h_film)


for C in (C_100, C_110):
    threshold = cubic_threshold(C)[1] * h_film
    below = settle(wafer_energy(C, 0.97 * threshold, 0.97 * threshold), (1.3, 0.8))
    above = settle(wafer_energy(C, 1.03 * threshold, 1.03 * threshold), (1.3, 0.8))
    assert below[0] - below[1] < 1e-3 * kappa_c
    assert above[0] - above[1] > 0.1 * kappa_c
k_100, stress_100 = cubic_threshold(C_100)
k_110, stress_110 = cubic_threshold(C_110)
assert stress_100 < stress_110


class PlateModel:
    """Von Karman plate with even polynomials up to degree 2p for w/h on the
    unit disc; load m = M R^2 / (D h). Stress function vanishes with its slope
    at the edge."""

    def __init__(self, p):
        X, Y, weight = disc_rule(24, 72)
        s = X**2 + Y**2

        def second(i, j):
            xx = i * (i - 1) * X**max(i - 2, 0) * Y**j
            yy = j * (j - 1) * X**i * Y**max(j - 2, 0)
            xy = i * j * X**max(i - 1, 0) * Y**max(j - 1, 0)
            return xx, yy, xy
        powers = [(2 * i, 2 * (t - i)) for t in range(1, p + 1) for i in range(t + 1)]
        n = len(powers)
        xx, yy, xy = np.array([second(i, j) for i, j in powers]).transpose(1, 0, 2)
        lap = xx + yy
        bracket = (xx[:, None] * yy[None] + yy[:, None] * xx[None]
                   - 2 * xy[:, None] * xy[None])
        self.K = (lap * weight) @ lap.T - (1 - nu) * bracket @ weight
        self.load = lap @ weight
        self.mean_xx, self.mean_yy = xx @ weight / np.pi, yy @ weight / np.pi
        phi, lap_phi = [], []
        for t in range(p + 2):
            for i in range(t + 1):
                m = X**(2 * i) * Y**(2 * (t - i))
                mxx, myy, _ = second(2 * i, 2 * (t - i))
                phi.append((1 - s)**2 * m)
                lap_phi.append((16 * s - 8) * m - 16 * t * (1 - s) * m
                               + (1 - s)**2 * (mxx + myy))
        phi, lap_phi = np.array(phi), np.array(lap_phi)
        A = (lap_phi * weight) @ lap_phi.T
        T = (phi * weight) @ bracket.reshape(n * n, -1).T
        T = solve_triangular(np.linalg.cholesky(A), T, lower=True)
        self.T = T.reshape(-1, n, n)
        self.beta = 12 * (1 - nu**2) / 8
        columns = []
        for i, j in powers:
            if i <= j:
                column = np.zeros(n)
                column[powers.index((i, j))] = 1
                column[powers.index((j, i))] = 1
                columns.append(column)
        self.symmetric = np.array(columns).T
        self.n, self.powers = n, powers

    def parts(self, c, m):
        Tc = self.T @ c
        q = Tc @ c
        energy = 0.5 * c @ self.K @ c + self.beta * q @ q - m * self.load @ c
        qT = np.tensordot(q, self.T, 1)
        gradient = self.K @ c + 4 * self.beta * qT @ c - m * self.load
        hessian = self.K + 4 * self.beta * qT + 8 * self.beta * Tc.T @ Tc
        return energy, gradient, hessian

    def relax(self, c, m, S):
        """Energy minimum within the space spanned by the columns of S."""
        K = S.T @ self.K @ S
        for _ in range(150):
            energy, gradient, hessian = self.parts(c, m)
            H = S.T @ hessian @ S
            value, V = eigh((H + H.T) / 2, K)
            step = -V @ ((V.T @ (S.T @ gradient)) / np.maximum(abs(value), 1e-3))
            size = np.sqrt(step @ K @ step)
            factor = 1.0
            while factor > 1e-6 and (self.parts(c + factor * S @ step, m)[0]
                                     > energy + 1e-12 * (1 + abs(energy))):
                factor /= 2
            c = c + factor * S @ step
            if size < 1e-8:
                break
        assert size < 1e-5
        return c

    def critical_load(self):
        def lowest(m):
            c = self.relax(np.zeros(self.n), m, self.symmetric)
            H = self.parts(c, m)[2]
            return eigh((H + H.T) / 2, self.K, eigvals_only=True)[0]
        ritz = 8 / np.sqrt(1 + nu)
        return brentq(lowest, 0.3 * ritz, 3 * ritz, xtol=1e-8)

    def bent_state(self, m, a, b):
        """Disc-averaged curvatures in units h/R^2, started near (a, b)."""
        c = np.zeros(self.n)
        c[self.powers.index((2, 0))] = a / 2
        c[self.powers.index((0, 2))] = b / 2
        c = self.relax(c, m, np.eye(self.n))
        H = self.parts(c, m)[2]
        assert eigh((H + H.T) / 2, self.K, eigvals_only=True)[0] > 0
        return self.mean_xx @ c, self.mean_yy @ c


unit = h / R**2
load_example = stress * h_film * h / 2 * R**2 / (D * h)
assert abs(PlateModel(1).critical_load() * np.sqrt(1 + nu) / 8 - 1) < 1e-6
coarse, fine = PlateModel(4), PlateModel(5)
critical_coarse, critical_fine = coarse.critical_load(), fine.critical_load()
assert abs(critical_coarse / critical_fine - 1) < 0.01
bent_coarse = np.array(coarse.bent_state(load_example, a_ex / unit, b_ex / unit)) * unit
bent_fine = np.array(fine.bent_state(load_example, a_ex / unit, b_ex / unit)) * unit
assert np.max(abs(bent_coarse - bent_fine)) < 0.02 * bent_fine[0]
stress_fine = critical_fine * D * h / R**2 * 2 / (h * h_film)

# Weight on a ring support: work of a spherical cap gives a moment
q_weight = density * gravity * h
X, Y, weight = disc_rule(6, 16)
moment_weight = q_weight * R**2 * (weight @ ((1 - X**2 - Y**2) / 2)) / (2 * np.pi)
# plate solution w = A r^2 + B r^4 with moment-free edge, unit radius
B4 = -q_weight * R**2 / (64 * D)
A2 = -B4 * (12 + 4 * nu) / (2 + 2 * nu)
assert abs((2 * A2 + 4 * B4) / (moment_weight / (D * (1 + nu))) - 1) < 1e-10
stress_weight = 2 * moment_weight / (h * h_film)

# Film stiffness: linear two-layer plate against Stoney's thin-film limit
B_s, B_f = E / (1 - nu), E_film / (1 - nu_film)
top = h / 2 + h_film
I1, I2 = (top**2 - h**2 / 4) / 2, (top**3 - h**3 / 8) / 3
two_layer = np.linalg.solve([[B_s * h + B_f * h_film, -B_f * I1],
                             [-B_f * I1, B_s * h**3 / 12 + B_f * I2]],
                            [-stress * h_film, stress * I1])[1]
stoney = 6 * (1 - nu) * stress * h_film / (E * h**2)
stoney_c = stoney * stress_c / stress
assert abs(kappa_c / stoney_c - (1 + nu) / 2) < 1e-12
surface_stress = E / (1 - nu**2) * (a_ex + nu * b_ex) * h / 2

print(f"wafer radius {R*1e3:.0f} mm, thickness {h*1e6:.0f} um")
print(f"film thickness {h_film*1e6:.1f} um, film stress {stress/1e6:.0f} MPa")
print(f"silicon E {E/1e9:.0f} GPa, Poisson ratio {nu:.2f}")
print(f"bending stiffness D {D:.5f} N m")
print(f"critical curvature {kappa_c:.4f} 1/m, radius {1/kappa_c:.3f} m")
print(f"critical film force {force_c:.1f} N/m")
print(f"critical film stress {stress_c/1e6:.1f} MPa")
print(f"Stoney curvature at critical stress {stoney_c:.4f} 1/m")
print(f"critical curvature / Stoney value {kappa_c/stoney_c:.3f}")
print(f"edge rise at critical state {kappa_c*R**2/2*1e6:.1f} um")
for sigma in (200e6, 400e6, 600e6, 800e6, 1000e6):
    a, b = branch(sigma)
    print(f"stress {sigma/1e6:.0f} MPa: a {a:.4f} 1/m, b {b:.4f} 1/m")
print(f"example film moment M {stress*h_film*h/2:.4f} N")
print(f"example stress / critical stress {stress/stress_c:.3f}")
print(f"example radii {1/a_ex:.3f} m and {1/b_ex:.2f} m")
print(f"example ratio a/b {a_ex/b_ex:.2f}")
print(f"example sum a+b {a_ex+b_ex:.4f} 1/m")
print(f"example edge rise along x {a_ex*R**2/2*1e6:.0f} um")
print(f"example edge rise along y {b_ex*R**2/2*1e6:.0f} um")
print(f"Stoney curvature at example stress {stoney:.4f} 1/m")
print(f"stress read by Stoney from quadratic-shape mean curvature {stress*s0/stoney/1e6:.0f} MPa")
print(f"stress read by Stoney from quadratic-shape larger curvature {stress*a_ex/stoney/1e6:.0f} MPa")
print("Richer plate model (deflection polynomials to degree 10):")
print(f"  critical stress {stress_fine/1e6:.1f} MPa")
print(f"  critical stress / quadratic-shape value {stress_fine/stress_c:.4f}")
print(f"  same ratio with degree 8 {critical_coarse*np.sqrt(1+nu)/8:.4f}")
print(f"  example mean curvatures {bent_fine[0]:.4f} and {bent_fine[1]:.4f} 1/m")
print(f"  with degree 8 {bent_coarse[0]:.4f} and {bent_coarse[1]:.4f} 1/m")
print(f"Cubic silicon C11 {C11/1e9:.0f}, C12 {C12/1e9:.0f}, C44 {C44/1e9:.0f} GPa")
print(f"  effective stretching modulus {membrane_modulus(C_100)/1e9:.1f} GPa")
print(f"  <100> axes: curvature {k_100:.4f} 1/m, stress {stress_100/1e6:.1f} MPa")
print(f"  <110> axes: curvature {k_110:.4f} 1/m, stress {stress_110/1e6:.1f} MPa")
print(f"film E {E_film/1e9:.0f} GPa, Poisson ratio {nu_film:.2f}")
print(f"film stiffness changes linear curvature by {(two_layer/stoney-1)*100:.2f} %")
print(f"silicon density {density:.0f} kg/m3, weight per area {q_weight:.3f} Pa")
print(f"weight on ring support acts, for a spherical cap only, as film stress {stress_weight/1e6:.1f} MPa")
print(f"weight / critical load {stress_weight/stress_c*100:.2f} %")
print("Film stresses differing by 1 % at the critical load, (a-b)/(2 kappa_c):")
print(f"  minimized {split_example:.4f}, cube-root law {cube_root_law(0.005):.4f}")
print(f"largest slope of quadratic shape {a_ex*R:.4f}, squared {(a_ex*R)**2:.5f}")
print(f"quadratic-shape bending stress at silicon surface {surface_stress/1e6:.1f} MPa")
print("verified")
```

Output:

```
wafer radius 50 mm, thickness 200 um
film thickness 1.0 um, film stress 1000 MPa
silicon E 130 GPa, Poisson ratio 0.28
bending stiffness D 0.09404 N m
critical curvature 0.2828 1/m, radius 3.536 m
critical film force 532.0 N/m
critical film stress 532.0 MPa
Stoney curvature at critical stress 0.4419 1/m
critical curvature / Stoney value 0.640
edge rise at critical state 353.6 um
stress 200 MPa: a 0.1448 1/m, b 0.1448 1/m
stress 400 MPa: a 0.2378 1/m, b 0.2378 1/m
stress 600 MPa: a 0.4666 1/m, b 0.1715 1/m
stress 800 MPa: a 0.7430 1/m, b 0.1077 1/m
stress 1000 MPa: a 0.9819 1/m, b 0.0815 1/m
example film moment M 0.1000 N
example stress / critical stress 1.880
example radii 1.018 m and 12.27 m
example ratio a/b 12.05
example sum a+b 1.0634 1/m
example edge rise along x 1227 um
example edge rise along y 102 um
Stoney curvature at example stress 0.8308 1/m
stress read by Stoney from quadratic-shape mean curvature 640 MPa
stress read by Stoney from quadratic-shape larger curvature 1182 MPa
Richer plate model (deflection polynomials to degree 10):
  critical stress 552.5 MPa
  critical stress / quadratic-shape value 1.0386
  same ratio with degree 8 1.0386
  example mean curvatures 0.9331 and 0.2202 1/m
  with degree 8 0.9330 and 0.2202 1/m
Cubic silicon C11 166, C12 64, C44 80 GPa
  effective stretching modulus 147.5 GPa
  <100> axes: curvature 0.2661 1/m, stress 501.5 MPa
  <110> axes: curvature 0.3333 1/m, stress 757.0 MPa
film E 410 GPa, Poisson ratio 0.28
film stiffness changes linear curvature by -5.51 %
silicon density 2330 kg/m3, weight per area 4.570 Pa
weight on ring support acts, for a spherical cap only, as film stress 14.3 MPa
weight / critical load 2.68 %
Film stresses differing by 1 % at the critical load, (a-b)/(2 kappa_c):
  minimized 0.2891, cube-root law 0.2880
largest slope of quadratic shape 0.0491, squared 0.00241
quadratic-shape bending stress at silicon surface 14.2 MPa
verified
```
